\section*{Comment on reading tunnelling images as maps of atomic height}

\section{The argument under review}

The argument runs as follows. The tunnelling current falls as $e^{-2\kappa d}$ with the distance $d$ between the tip and the atom below it. The feedback circuit holds the current constant, so it holds $d$ constant, and the tip traces the heights of the atoms. Oxygen on a metal is often imaged as a dark spot, so the oxygen atom must lie below the metal atoms around it. On GaAs(110), one polarity shows the As atoms and the other the Ga atoms, so the bias must push the two species up and down.

A roughly exponential decay is sound, although the decay constant depends on the lateral wavenumber of the states involved, as the chain below shows. The gap examined first lies in the prefactor. If the current above atom $i$ is $I=A_ie^{-2\kappa d}$, constant current means constant $d$ only when all $A_i$ are equal. What is $A_i$, and can it outweigh a real difference in height?

The argument does hold in one case. If two terraces have the same structure and electronic states, and one is displaced vertically by $s$, every contour above it is displaced by $s$ too, and the step height is read correctly. Different elements, or an adsorbate beside bare metal, do not meet this condition.

Atomic units are used in the algebra, eV and \AA{} for numbers. Sample energies are measured from the sample's Fermi energy. The two models below use round parameters. They show mechanisms and are not calculations of GaAs or of oxygen on a particular metal.

\section{What the current measures}

Let $\psi$ be a sample state and $\chi$ a tip state of the same energy $E$. To first order in their overlap, the transition amplitude is $M=\int\chi(H-E)\psi\,d^3r$. The sample state solves the Schr\"odinger equation except in the region $\Omega$ on the tip side of a plane drawn through the vacuum, so the integral runs over $\Omega$ alone. There $(H-E)\chi=0$, and we may subtract $\psi(H-E)\chi$. The potential and $E$ cancel, leaving
\begin{equation}
M=-\tfrac12\int_\Omega(\chi\nabla^2\psi-\psi\nabla^2\chi)\,d^3r
=\tfrac12\int_{\rm plane}(\chi\,\partial_z\psi-\psi\,\partial_z\chi)\,dS .
\label{bardeen}
\end{equation}
The sign changes because the outward normal of $\Omega$ on the plane points along $-z$.

Only values and normal derivatives on the plane now matter, so inside $\Omega$ both functions may be replaced by their vacuum continuations. With a flat barrier $\Phi$ these obey $\nabla^2\psi=\kappa^2\psi$, $\kappa=\sqrt{2\Phi}$. For an s-wave tip centred at $\mathbf R$, $\chi=Ce^{-\kappa r}/r$ with $r$ the distance from $\mathbf R$, and $\nabla^2\chi=\kappa^2\chi-4\pi C\delta(\mathbf r-\mathbf R)$. The terms in $\kappa^2$ cancel:
\begin{equation}
M=-\tfrac12\int_\Omega 4\pi C\,\psi\,\delta(\mathbf r-\mathbf R)\,d^3r=-2\pi C\,\psi(\mathbf R).
\end{equation}
The golden rule gives a rate proportional to $|M|^2$. At low temperature, with a tip density of states and $\kappa$ taken as constant over the bias window,
\begin{equation}
I(\mathbf R)\propto\sum_{n\,\in\,{\rm window}}|\psi_n(\mathbf R)|^2 .
\label{current}
\end{equation}
At positive sample bias electrons enter empty sample states, $E>0$; at negative bias they leave filled ones, $E<0$. The image is a contour of this sum. Nuclear positions enter through the tails of the states, together with the weight each state places on each atom.

\section{Two species: the role of polarity}

\subsection{States of the chain}

Take a chain of period $a$ with a cation at $x=0$, height $0$, and an anion at $x=a/2$, height $u\ge0$. Their orbitals are orthonormal, with energies $+\Delta$ and $-\Delta$ and neighbour hopping $t<0$. The lower band is full. If each orbital's phase in the Bloch sum is $e^{ikX}$, $X$ being its own position, the two neighbours of an atom contribute $f=t(e^{ika/2}+e^{-ika/2})=2t\cos(ka/2)$, and
\begin{equation}
\begin{pmatrix}\Delta&f\\ f&-\Delta\end{pmatrix}
\begin{pmatrix}c_A\\ c_B\end{pmatrix}=E\begin{pmatrix}c_A\\ c_B\end{pmatrix},
\qquad E=\pm\sqrt{\Delta^2+f^2}.
\end{equation}
The first row gives $c_B/c_A=(E-\Delta)/f$. Since $f^2=(E-\Delta)(E+\Delta)$, normalization reads
\begin{equation}
1=c_A^2\left[1+\frac{E-\Delta}{E+\Delta}\right]=c_A^2\,\frac{2E}{E+\Delta},
\end{equation}
so that
\begin{equation}
c_A^2=\frac12\left(1+\frac{\Delta}{E}\right),\qquad c_B^2=\frac12\left(1-\frac{\Delta}{E}\right).
\label{weights}
\end{equation}
Empty states ($E>0$) favour the cation, filled states the anion. Because $f<0$ inside the zone, $c_A$ and $c_B$ have opposite signs in the empty band and equal signs in the filled one.

\subsection{From weights to an image}

Weights alone do not decide the contrast, since the anion is closer to the tip and neighbouring tails interfere. Give both species the same tail, $e^{-\kappa r}/r$. A Bloch sum of tails contains the wavenumbers $q=k+2\pi n/a$, with coefficients $F_q/a$, where $F_q=\int e^{-iqx}(e^{-\kappa r}/r)\,dx$. Transforming $(\nabla^2-\kappa^2)(e^{-\kappa r}/r)=-4\pi\delta(\mathbf r)$ along $x$ gives
\begin{equation}
(\nabla_\perp^2-\kappa_q^2)F_q=-4\pi\delta^2(\boldsymbol\rho),\qquad \kappa_q^2=\kappa^2+q^2 .
\end{equation}
The Bessel function $K_0$ obeys $(\nabla_\perp^2-\lambda^2)K_0(\lambda\rho)=-2\pi\delta^2(\boldsymbol\rho)$ and decays, so $F_q=2K_0(\kappa_q\rho)$. The anions' shift by $a/2$ contributes $e^{-i(2\pi n/a)(a/2)}=(-1)^n$. With the tip in the vertical plane of the chain at height $z$,
\begin{equation}
\psi_k=\frac2a\sum_n e^{iqx}\left[c_AK_0(\kappa_qz)+(-1)^nc_BK_0(\kappa_q(z-u))\right],
\label{fourier}
\end{equation}
up to a normalization common to all states.

For $0<k<\pi/a$ the slowest decay belongs to $q=k$ and $q=k'=k-2\pi/a$. Keeping these two waves, with
\begin{align}
\alpha&=c_AK_0(\kappa_kz)+c_BK_0(\kappa_k(z-u)),\\
\beta&=c_AK_0(\kappa_{k'}z)-c_BK_0(\kappa_{k'}(z-u)),
\end{align}
we have $\psi_k=(2/a)e^{ikx}(\alpha+\beta e^{-2\pi ix/a})$ and
\begin{equation}
|\psi_k|^2=\frac4{a^2}\left[\alpha^2+\beta^2+2\alpha\beta\cos\frac{2\pi x}{a}\right].
\label{twowave}
\end{equation}
The cation is brighter if $\alpha\beta>0$, the anion if $\alpha\beta<0$.

For a filled state take both coefficients positive. Then $\alpha>0$. Equation~(\ref{weights}) gives $c_B\ge c_A$, and $K_0$ decreases with its argument, so $\beta<0$ whenever $\Delta$ or $u$ is positive. In this two-wave approximation every filled state shows the anion.

For an empty state take $c_A>0>c_B$. Now $\beta>0$, and the sign of $\alpha$ decides. The cation is bright if
\begin{equation}
\frac{c_A}{|c_B|}>R,\qquad R=\frac{K_0(\kappa_k(z-u))}{K_0(\kappa_kz)} .
\end{equation}
Squaring and inserting the weights gives $(E+\Delta)/(E-\Delta)>R^2$. For $u>0$ we have $R>1$, so multiplying out and collecting $E$ yields
\begin{equation}
E<\Delta\,\frac{R^2+1}{R^2-1}.
\label{criterion}
\end{equation}
This is the competition missing from the reviewed argument: the left side of the inequality before it is an electronic weight ratio, the right side the advantage of height. Since $R$ depends on $k$, (\ref{criterion}) is an implicit condition on the state. Far from the surface $K_0(s)\simeq\sqrt{\pi/2s}\,e^{-s}$ gives $R\to e^{\kappa_ku}$, and the bound becomes $\Delta\coth(\kappa_ku)$. At the band edge $f=0$ and $c_B=0$: such a state shows the cation however high the anion stands, provided the tip remains in the vacuum above both. If the anion's tail had a larger prefactor than the cation's, $R$ would be multiplied by that ratio and the cation would be harder to see.

\subsection{Numbers}

Let $a=4$~\AA, $u=0.6$~\AA, $\Delta=1$~eV, $t=-1$~eV and $\Phi=4.5$~eV, so that $\kappa=1.087$~\AA$^{-1}$. The window extends 1.5~eV from the Fermi energy on either side. At its upper end the cation weight is $\frac12(1+1/1.5)=0.83$ and the anion weight $0.17$, a ratio of 5.

Where does a single empty state change its contrast? The program finds 1.56~eV. This can be checked by hand. At that energy $\cos(ka/2)=\sqrt{1.56^2-1}/2=0.60$, so $k=0.46$~\AA$^{-1}$ and $\kappa_k=1.18$~\AA$^{-1}$. With $z=6$~\AA{} the asymptotic form of $K_0$ gives $R\simeq e^{0.71}\sqrt{6/5.4}=2.14$, hence $R^2=4.6$ and a bound of $5.6/3.6=1.56$~eV. The far-tip formula gives 1.65~eV; the square root, which it drops, accounts for the difference. The chosen window thus ends just below the flip.

For the image, the tip is placed 6~\AA{} above the cation, and the height giving the same summed current above the anion is found. Their difference is the apparent height of the anion, in \AA:
\begin{center}
\begin{tabular}{lcc}
Chain & filled & empty\\
$\Delta=1$ eV, $u=0.6$ \AA & $+0.38$ & $-0.90$\\
$\Delta=0$, $u=0.6$ \AA & $+0.13$ & $+0.65$\\
$\Delta=1$ eV, $u=0$ & $+0.23$ & $-1.16$
\end{tabular}
\end{center}
In the first row the atoms are fixed, with the anion 0.6~\AA{} higher. The filled image makes it 0.38~\AA{} (0.71~bohr) higher and the empty image 0.90~\AA{} (1.7~bohr) lower. At a fixed tip height of 6~\AA{} the current above the anion is 2.8 times that above the cation for filled states, and 0.038 times for empty ones. No motion of the atoms is needed for the reversal, although the model does not exclude motion in a real experiment.

The signs in the table are robust, but the sizes belong to this set point and window. For the first row, moving the tip from 4 to 10~\AA{} changes the filled value from $+0.57$ to $+0.16$~\AA{} and the empty one from $-0.55$ to $-2.1$~\AA. Widening the window from 1.2~eV to the whole band changes them from $+0.68$ to $+0.08$ and from $-1.23$ to $-0.22$~\AA, so the summed reversal survives beyond the single-state flip. A constant $\kappa$ is crude for a 1.5~eV window: a barrier $\Phi+eV/2-E$ shifts the entries by up to 0.14~\AA, and a barrier $\Phi-E$ by up to 0.35~\AA, again without a change of sign. In the flat chain the empty-state current above the anion is not monotonic closer to the surface; $-1.16$~\AA{} is the solution reached from the vacuum side, and at a 5~\AA{} set point it jumps to $-2.4$~\AA.

The other rows separate the causes. Without a level difference the higher atom is bright at both polarities. Without a height difference the contrast still reverses. The reversal therefore comes from the level difference, and the height modifies it.

The flat chain is not imaged with equal strength at the two polarities. For $u=0$, write $K=K_0(\kappa_kz)$, $K'=K_0(\kappa_{k'}z)$ and $b=2|c_Ac_B|$. Then $\alpha\beta=(c_A^2-c_B^2)KK'=\mp(\Delta/|E|)KK'$ has the same size in both bands, but the background is
\begin{equation}
\alpha^2+\beta^2=(1\pm b)K^2+(1\mp b)K'^2,
\end{equation}
with upper signs for filled states. The filled background is larger by $2b(K^2-K'^2)>0$, so its relative contrast is weaker. The same effect plausibly contributes to the unequal values in the second row, where the contributions were not separated. That row also shows that equal orbital energies do not guarantee a correct height: at this set point and window, 0.6~\AA{} appears as 0.13 or 0.65~\AA.

This agrees with what is seen on GaAs(110) at suitable biases: As, the anion, in filled states and Ga, the cation, in empty ones. The real surface is two-dimensional, with p-like dangling bonds and a field that bends its bands, so the numbers above should not be transferred to it.

\section{An adsorbate that looks like a hole}

\subsection{Density at the tip}

Represent the metal orbital below the tip by the end orbital $0$ of a semi-infinite chain with hopping $t_m$ and levels at the Fermi energy. An adsorbate orbital $a$ of energy $\varepsilon$ couples to it by $V$. With tails $\varphi_0$ and $\varphi_a$ at the tip, $\psi_n(\mathbf R)=c_{n0}\varphi_0+c_{na}\varphi_a$. The density per unit energy, which fixes the current at small bias, is
\begin{equation}
\rho(E)=-\frac1\pi\,{\rm Im}\left[\varphi_0^2G_{00}+2\varphi_0\varphi_aG_{a0}+\varphi_a^2G_{aa}\right],
\label{rho}
\end{equation}
where $G=(E+i0-H)^{-1}$, because $-{\rm Im}\,(E+i0-E_n)^{-1}/\pi=\delta(E-E_n)$.

Let $g$ be $G_{00}$ of the clean chain. Removing its end orbital leaves an identical chain, so $g=1/(E-t_m^2g)$, or $t_m^2g^2-Eg+1=0$. Inside the band the root with negative imaginary part, as a positive density requires, is
\begin{equation}
g=\frac{E-i\sqrt{4t_m^2-E^2}}{2t_m^2}.
\end{equation}
Write $w=E-\varepsilon\neq0$. The elements of $(E-H)G=1$ that involve the adsorbate are
\begin{align}
wG_{a0}-VG_{00}&=0, & G_{a0}&=\frac Vw\,G_{00},\\
wG_{aa}-VG_{0a}&=1, & G_{aa}&=\frac1w+\frac{V^2}{w^2}\,G_{00},\\
g^{-1}G_{00}-VG_{a0}&=1, & G_{00}&=\frac1{g^{-1}-V^2/w}.
\end{align}
The second line uses $G_{0a}=G_{a0}$; in the third, the rest of the chain has turned $E$ into $E-t_m^2g=g^{-1}$. The bracket in (\ref{rho}) becomes $(\varphi_0+\varphi_aV/w)^2G_{00}+\varphi_a^2/w$, whose last term is real and drops out. Since $V^2/w$ is real,
\begin{equation}
{\rm Im}\,G_{00}=-|G_{00}|^2\,{\rm Im}\,g^{-1}=\frac{|G_{00}|^2}{|g|^2}\,{\rm Im}\,g
=\frac{{\rm Im}\,g}{|1-V^2g/w|^2}.
\end{equation}
Dividing by the clean density $-\varphi_0^2\,{\rm Im}\,g/\pi$, with $r=\varphi_a/\varphi_0$,
\begin{equation}
\frac{\rho}{\rho_{\rm clean}}=\frac{(1+rV/w)^2}{|1-V^2g/w|^2}.
\label{ratio}
\end{equation}
The numerator is interference between the tails of metal and adsorbate. The inverse denominator is the factor by which bonding changes the metal orbital's own density at $E$. At $E=0$, the band centre, $g=-i/|t_m|$ and the denominator is $1+(V^2/t_mw)^2$. There it can only deplete: the coupling shifts the metal orbital by $V^2/w$, away from the Fermi energy.

\subsection{The sign of the interference}

Let the adsorbate stand at height $h$ and let both tails fall as $e^{-\kappa z}$ directly above it. Then $r=c\,e^{\kappa h}$, where $c$ is the signed ratio of tail prefactors. Height enlarges the adsorbate's amplitude at the tip through $e^{\kappa h}$. Whether this brightens the spot depends on the interference: if $rV/w<0$, so that the two contributions to the amplitude oppose each other, raising the adsorbate at fixed $V$ can first darken it, until its own contribution dominates. The sign of $r$ alone does not decide this.

Hopping is negative between lobes of equal sign. An s-type orbital has $V<0$ and $c>0$. A p$_z$ orbital whose lower lobe gives $V<0$ turns the opposite lobe to the tip, so $c<0$. For a level below the Fermi energy $w>0$: the s-type tail then opposes the metal tail, while the p$_z$ tail reinforces it. A p$_z$ adsorbate of this kind is dark only if depletion wins, which at $E=0$ means
\begin{equation}
1+\frac{|c|e^{\kappa h}|V|}{w}<\sqrt{1+\left(\frac{V^2}{t_mw}\right)^2}.
\label{dark}
\end{equation}

All terms in $\rho$ fall as $e^{-2\kappa z}$, so constant current requires $(\rho/\rho_{\rm clean})e^{-2\kappa\delta z}=1$, and the tip moves by
\begin{equation}
\delta z=\frac{1}{2\kappa}\ln\frac{\rho}{\rho_{\rm clean}} .
\end{equation}

\subsection{Numbers}

Take $t_m=-2$~eV and $h=1$~\AA, so $e^{\kappa h}=2.96$. An electronegative adsorbate with a compact p$_z$ orbital is given $\varepsilon=-4$~eV, $V=-3$~eV and $c=-0.1$. At the Fermi energy $w=4$~eV and the level shift is $V^2/w=2.25$~eV. The depletion factor is $1/(1+1.125^2)=0.44$. The interference term is $rV/w=(-0.296)(-3)/4=0.222$, giving a factor $1.222^2=1.49$. The density ratio is $0.44\times1.49=0.66$, and
\begin{equation}
\delta z=\frac{\ln0.66}{2\times1.087}=-0.19\ \mbox{\AA}\quad(-0.36\ {\rm bohr}).
\end{equation}
The atom stands 1~\AA{} above the metal orbital and appears as a depression.

This outcome is conditional. Solving (\ref{dark}) as an equality gives $|c|=(\sqrt{2.27}-1)(4/3)/2.96=0.23$. With a larger tail the same atom, at the same height and with the same bonding, is a protrusion. The result also depends on where the Fermi energy lies in the metal band and on the bias. With $w$ kept at 4~eV, the depression turns into a protrusion once the Fermi energy is about 1.4~eV above the band centre, and 3~eV above it bonding raises the metal's density instead of depleting it. Summed over a bias window at constant $\kappa$, $\delta z$ runs from $-0.34$~\AA{} at $-1.5$~V to about zero near $+2$~V.

An s-type adsorbate at the same height, with $V=-1$~eV and $c=1$, shows the part played by the level. At $\varepsilon=+1$~eV, $rV/w=+2.96$ and the tip rises by 1.16~\AA. At $\varepsilon=-1$~eV, $rV/w=-2.96$ and it rises by 0.52~\AA. Depletion is 0.80 in both cases, so the change comes from the sign of the interference. The second adsorbate remains bright although its tail opposes the metal's, because the adsorbate amplitude is so large that the sum reverses sign and still exceeds 1 in size. Interference darkens only for $-2<rV/w<0$.

Oxygen has the ingredients of the first case, a compact 2p shell with levels largely below the Fermi energy. Whether it appears dark on a given metal depends on site, tip and bias. The model omits the other metal atoms seen by the tip, the oxygen 2s and lateral 2p orbitals, and self-consistent charge, so it supports a possible mechanism and no quantitative prediction.

\section{What the images can support}

A dark spot does not by itself place an atom below its neighbours, and a polarity reversal does not by itself show that atoms move. To infer a height, the density of states above a proposed structure must be computed and its contours compared with images at several biases and both polarities. Agreement at one bias is weak evidence: in the chain, a filled-state image alone would have given the right order of heights without establishing it, since the flat chain also shows its anion as raised. The numerical check checks the formulas by quadrature, direct tail sums and finite-chain calculations.

\section*{Numbers as computed}
\begin{verbatim}
barrier 4.5 eV, decay constant kappa 1.0868 1/angstrom
Bardeen integral / (2 pi psi(R)): 1.000000
MODEL A: cation-anion chain
period 4.0, anion extra height 0.6, tip height 6.0 angstrom
delta 1.0, hopping -1.0, window 1.5 eV
band edge 1.000, band top 2.236 eV
cation weight at E = +1.5 eV: 0.8333
anion weight at E = +1.5 eV: 0.1667
ring versus Fourier formula, largest rel. error: 1.2e-14
buckled, filled: current anion/cation 2.8050, apparent anion height +0.376 angstrom
buckled, empty: current anion/cation 0.0375, apparent anion height -0.902 angstrom
no level difference, filled: current anion/cation 1.3987, apparent anion height +0.128 angstrom
no level difference, empty: current anion/cation 6.0627, apparent anion height +0.648 angstrom
flat, filled: current anion/cation 1.8759, apparent anion height +0.234 angstrom
flat, empty: current anion/cation 0.0873, apparent anion height -1.162 angstrom
buckled, filled: apparent anion height +0.711 bohr
buckled, empty: apparent anion height -1.705 bohr
contrast flip, direct tail sums: 1.5596 eV
contrast flip, K0 formula: 1.5597 eV
contrast flip, K0 formula, tip at 60 angstrom: 1.6438 eV
contrast flip, coth formula: 1.6540 eV
MODEL B: adsorbate on metal, at the Fermi energy
metal hopping -2.0 eV, adsorbate height 1.0 angstrom
tail growth exp(kappa h): 2.9647
p-type, level below: eps -4.0 eV, V -3.0 eV, signed prefactor -0.1
  tail ratio r -0.2965, r V/(E-eps) +0.2224
  depletion 0.4414, interference 1.4942, density ratio 0.6595
  tip displacement -0.192 angstrom
s-type, level above: eps +1.0 eV, V -1.0 eV, signed prefactor +1.0
  tail ratio r +2.9647, r V/(E-eps) +2.9647
  depletion 0.8000, interference 15.7191, density ratio 12.5753
  tip displacement +1.165 angstrom
s-type, level below: eps -1.0 eV, V -1.0 eV, signed prefactor +1.0
  tail ratio r +2.9647, r V/(E-eps) -2.9647
  depletion 0.8000, interference 3.8602, density ratio 3.0881
  tip displacement +0.519 angstrom
p-type: tip displacement -0.362 bohr
p-type: level shift of metal orbital +2.250 eV
p-type: depression only for prefactor size below 0.2272
density ratio at that limit, finite chain: 1.0000
adsorbate formula versus finite chain, rel. error: 6.1e-04
\end{verbatim}
